# Trapped charge and centroid from two-polarity voltage shifts

## Statement

A gate stack consists of an HfO₂ layer of thickness $t_h$ and permittivity $\varepsilon_h$ next to the gate, and a SiO₂ interlayer of thickness $t_i$ and permittivity $\varepsilon_i$ next to the substrate. The coordinate $z$ runs from the gate, $z=0$, to the substrate, $z=t=t_h+t_i$. Permittivities are absolute, and charges are signed and counted per unit area.

Charge trapping changes the gate voltage needed to drive a fixed current. Let $\Delta V_+$ be the change for electron injection from the substrate (positive gate voltage) and $\Delta V_-$ the change for electron injection from the gate (negative gate voltage). Both are changes of the signed gate voltage, after trapping minus before. Define the inverse capacitance per area between the gate and the plane $z$,

$$s(z)=\int_0^z\frac{dz'}{\varepsilon(z')},\qquad S=s(t)=\frac{t_h}{\varepsilon_h}+\frac{t_i}{\varepsilon_i}. \tag{1}$$

For a trapped charge density $\rho(z)$ with total $Q=\int_0^t\rho\,dz\neq0$, define the electrical centroid $\bar s=Q^{-1}\int_0^t\rho\,s\,dz$. Under the premises below,

$$\Delta V_+=-Q\,\bar s,\qquad \Delta V_-=Q\,(S-\bar s), \tag{2}$$

and therefore

$$Q=\frac{\Delta V_--\Delta V_+}{S},\qquad \frac{\bar s}{S}=\frac{1}{1-\Delta V_-/\Delta V_+}\quad(\Delta V_+\neq0). \tag{3}$$

If the charge is a sheet at distance $x$ from the gate, then $\bar s=s(x)$ and

$$x=\begin{cases}\varepsilon_h\bar s, & \bar s\le t_h/\varepsilon_h,\\[2pt] t_h+\varepsilon_i\left(\bar s-t_h/\varepsilon_h\right), & \bar s> t_h/\varepsilon_h.\end{cases} \tag{4}$$

For a single permittivity $\varepsilon$ throughout the film, these results reduce to

$$Q=\frac{\varepsilon(\Delta V_--\Delta V_+)}{t},\qquad \frac{x}{t}=\frac{1}{1-\Delta V_-/\Delta V_+}. \tag{5}$$

## Premises

1. **Geometry and dielectric response.** All quantities depend on $z$ alone. Each layer is a linear dielectric with constant permittivity, and trapping leaves the permittivities and thicknesses unchanged.
2. **One charge for both polarities.** Trapping adds the same density $\rho(z)$ to the charge present in the stack in either polarity. The readings themselves neither fill nor empty traps.
3. **Constant electrode offset.** The gate voltage equals the potential drop across the dielectrics plus an offset $V_0$, which contains the work-function difference and the substrate band bending. For each polarity, $V_0$ has the same value before and after trapping.
4. **Cathode-controlled current.** For each polarity, the two readings are taken at the same current density. This current is set by a barrier region adjacent to the cathode, in which $\rho=0$. For a given charge already present in that region, the current is a strictly increasing function of the magnitude of the electric displacement at the cathode, whose sign is fixed by the polarity.

## Proof

### Step 1: equal current means equal cathode displacement

Let $D(z)$ be the component of the electric displacement pointing from gate to substrate. Gauss's law gives $dD/dz=\rho_{\rm tot}$, where $\rho_{\rm tot}$ is the total non-polarization charge density in the stack.

Inside the barrier region $\rho_{\rm tot}$ is the same before and after trapping, because $\rho=0$ there. The displacement in this region, and with it the potential relative to the cathode, is then fixed by the cathode value of $D$. Since the current is a strictly increasing function of the magnitude of this value, equal currents imply equal cathode displacements. The permittivity at the cathode is unchanged, so the cathode field is equal as well.

### Step 2: voltage shift from the change in displacement

The electric field is $E=D/\varepsilon=-d\phi/dz$. Integrating from gate to substrate gives

$$V_G=V_0+\phi(0)-\phi(t)=V_0+\int_0^t\frac{D(z)}{\varepsilon(z)}\,dz. \tag{6}$$

Let $\delta D$ be the displacement after trapping minus that before. Subtracting the two versions of Gauss's law, and the two versions of (6), leaves

$$\frac{d\,\delta D}{dz}=\rho(z),\qquad \Delta V=\int_0^t\frac{\delta D(z)}{\varepsilon(z)}\,dz. \tag{7}$$

The offset and the charge present before trapping have cancelled. The two polarities differ in the boundary condition on $\delta D$.

### Step 3: substrate injection

The cathode is at $z=t$, so $\delta D(t)=0$. Integrating the first equation in (7) from $z$ to $t$ gives

$$\delta D(z)=-\int_z^t\rho(z')\,dz'.$$

Insert this into the second equation in (7). The double integral covers $0<z<z'<t$. Carrying out the $z$ integration first yields

$$\Delta V_+=-\int_0^t\rho(z')\left[\int_0^{z'}\frac{dz}{\varepsilon(z)}\right]dz'
=-\int_0^t\rho(z')\,s(z')\,dz'=-Q\bar s.$$

This is the first part of (2). With the substrate field fixed, the added charge changes the field between itself and the gate, so its weight is the inverse capacitance of that part of the stack.

### Step 4: gate injection

The cathode is now at $z=0$, so $\delta D(0)=0$ and

$$\delta D(z)=\int_0^z\rho(z')\,dz'.$$

The double integral in (7) covers $0<z'<z<t$. Exchanging the order again gives

$$\Delta V_-=\int_0^t\rho(z')\left[\int_{z'}^t\frac{dz}{\varepsilon(z)}\right]dz'
=\int_0^t\rho(z')\,[S-s(z')]\,dz'=Q(S-\bar s).$$

This is the second part of (2). The weight is now the inverse capacitance between the charge and the substrate.

### Step 5: separating charge and centroid

Subtracting the two parts of (2) eliminates the centroid:

$$\Delta V_--\Delta V_+=Q(S-\bar s)+Q\bar s=QS.$$

Division by $S$ gives the charge in (3). Since $\bar s=-\Delta V_+/Q$, inserting this charge gives

$$\frac{\bar s}{S}=\frac{-\Delta V_+}{\Delta V_--\Delta V_+}. \tag{8}$$

For $\Delta V_+\neq0$, dividing numerator and denominator by $-\Delta V_+$ gives the second part of (3). If $\Delta V_+=0$ while $Q\neq0$, equation (8) still holds and gives $\bar s=0$.

### Step 6: from electrical centroid to position

For a sheet, $\rho(z)=Q\,\delta(z-x)$, where $\delta(z-x)$ is the Dirac delta function. The definition of the centroid then gives $\bar s=s(x)$. From (1),

$$s(x)=\begin{cases}x/\varepsilon_h, & 0\le x\le t_h,\\[2pt] t_h/\varepsilon_h+(x-t_h)/\varepsilon_i, & t_h\le x\le t.\end{cases} \tag{9}$$

This function is continuous and strictly increasing, so it has a unique inverse. Solving each line for $x$ gives (4).

Setting $\varepsilon_h=\varepsilon_i=\varepsilon$ makes $s(x)=x/\varepsilon$ and $S=t/\varepsilon$. Equation (3) then becomes (5), which completes the proof. $\blacksquare$

## Consequences

**Signs.** If $\rho$ has one sign throughout, $\bar s$ is a weighted average of values between 0 and $S$. Hence $0\le\bar s\le S$, and (2) gives

$$\Delta V_+\,\Delta V_-=-Q^2\,\bar s\,(S-\bar s)\le0.$$

The two shifts therefore have opposite signs unless one of them vanishes. Trapped electrons, $Q<0$, make $\Delta V_+\ge0$ and $\Delta V_-\le0$: the magnitude of the gate voltage does not decrease in either polarity. Two nonzero shifts of the same sign contradict either the assumption of single-signed charge or one of the four premises.

**Why two readings are needed.** One polarity alone gives a product of charge and an inverse capacitance. A small charge far from the gate and a larger charge closer to it can give the same $\Delta V_+$. The second polarity weights the charge from the opposite side, and the two weights add up to the constant $S$.

**Which layer holds a sheet.** Equation (2) gives $-\Delta V_-/\Delta V_+=(S-\bar s)/\bar s$, which decreases as $\bar s$ increases. At the boundary between the layers, $\bar s=t_h/\varepsilon_h$. A sheet therefore lies in the HfO₂, or on its boundary with the interlayer, when

$$-\frac{\Delta V_-}{\Delta V_+}\ \ge\ \frac{t_i/\varepsilon_i}{t_h/\varepsilon_h}, \tag{10}$$

and in the SiO₂ when the inequality is reversed. This form applies for $\Delta V_+\neq0$.

**Spread charge.** Let $\bar x=Q^{-1}\int_0^t z\rho\,dz$ be the geometric centroid. If all the charge has one sign and lies within one layer, $\bar x$ lies in that layer too, and $s(z)$ is linear in $z$ over the charged region, apart from an additive constant. Averaging then gives $\bar s=s(\bar x)$, and (4) returns $\bar x$.

If single-signed charge occupies both layers and $\varepsilon_i<\varepsilon_h$, the slope of $s(z)$ increases at the boundary, so $s$ is convex. Jensen's inequality gives $\bar s\ge s(\bar x)$. Because $s$ is increasing, the position returned by (4) satisfies $x\ge\bar x$: it is an upper bound on the geometric distance of the centroid from the gate. The value of $Q$ in (3) needs no such correction, since its derivation holds for any distribution that satisfies the premises.

## Numerical illustration: HfO₂ on a SiO₂ interlayer

Consider a model stack with the following assumed parameters. Cathode fields are given as magnitudes, and barrier heights are measured from the energy of the injected electrons.

| Assumed parameter | HfO₂, at the gate | SiO₂, at the substrate |
|---|---:|---:|
| Thickness (nm) | 20 | 4 |
| Relative permittivity | 20 | 3.9 |
| Cathode field during injection (V/nm) | 0.2 | 1.0 |
| Injection barrier (eV) | 2.0 | 3.1 |

The readings specified for the exercise are $\Delta V_+=$ 0.30 V and $\Delta V_-=$ −0.46 V. The trapped charge is taken to be a single sheet.

**Charge.** With the vacuum permittivity $\varepsilon_0$, equation (1) gives $\varepsilon_0S=$ 2.03 nm. The stack capacitance per area is $1/S=$ 0.00437 F/m². The difference of the shifts is $\Delta V_--\Delta V_+=$ −0.760 V, so (3) yields

$Q=$ −0.00332 C/m².

The negative sign denotes trapped electrons. Division by the elementary charge gives an areal density of 2.07 × 10¹² cm⁻².

**Position.** The ratio $-\Delta V_-/\Delta V_+$ is 1.53, while the right-hand side of (10) is 1.03. The sheet therefore lies in the HfO₂. From (3), $\bar s/S=$ 0.395, and the first line of (4) gives

$x=$ 16.0 nm from the gate.

Equation (5), applied with the full physical thickness as if the permittivity were uniform, would give 9.47 nm. That value is too close to the gate in this model, because it ignores the larger inverse capacitance per unit thickness of the interlayer.

**Consistency with premise 4.** Take the barriers as triangular, without image-force lowering, and the transport beyond them as not limiting the current. A barrier of height $\Phi$ in a cathode field of magnitude $E_c$ ends at the distance $\Phi/(eE_c)$ from the cathode, where $e$ is the elementary charge. This distance is 10.0 nm for gate injection, which is less than $x$. For substrate injection it is 3.10 nm, which is less than the interlayer thickness. The inferred sheet thus lies outside both barrier regions, as the premise requires.

**Check by direct integration.** For a stack with no charge before trapping, the fields before and after trapping, integrated across the stack at fixed cathode field, give the following dielectric voltage drops:

| Injection | Before trapping (V) | After trapping (V) | Shift (V) |
|---|---:|---:|---:|
| Substrate | 7.90 | 8.20 | 0.300 |
| Gate | −8.10 | −8.56 | −0.460 |

The inferred charge and position reproduce both readings.